\section*{Magic angular momenta of three polarised electrons in a parabolic dot}

\section*{Problem}

Three electrons of effective mass $m^*$ move in a plane, confined by $\tfrac12 m^*\omega_0^2r^2$, in a perpendicular field of strength $B$. They repel through $e^2/(4\pi\epsilon_0\epsilon_r r)$. Their spins are all parallel, and each electron is restricted to the lowest Landau level.

\begin{enumerate}
\item[(a)] Reduce the energy at total angular momentum $L$ to one dimensionless interaction eigenvalue.
\item[(b)] Find the antisymmetric states and diagonalise the repulsion.
\item[(c)] For which $L$ can the electrons sit on an equilateral triangle centred on the dot? Where is the joint probability density of the three positions largest?
\item[(d)] Which $L$ become ground states as $B$ rises?
\item[(e)] Evaluate the sequence for a gated InGaAs dot with the rough typical values $m^*=0.041\,m_e$, $\epsilon_r=13.9$, $|g|=4$, $\hbar\omega_0=3$ meV, and judge the neglected effects.
\end{enumerate}

\section*{Solution}

\subsection*{(a) One electron, then three}

Let the field point along $-\hat z$, so that the favoured angular momenta of the electron (charge $-e$) are positive. With $\mathbf A=\tfrac B2(y,-x)$ and $\omega_c=eB/m^*$,
\begin{equation}
\frac{(\mathbf p+e\mathbf A)^2}{2m^*}+\frac{m^*\omega_0^2r^2}{2}
=\frac{p^2}{2m^*}+\frac{m^*\Omega^2r^2}{2}-\frac{\omega_c}{2}L_z,
\qquad \Omega^2=\omega_0^2+\frac{\omega_c^2}{4}.
\end{equation}
Put $z=x+iy$, $\ell^2=\hbar/(2m^*\Omega)$ and $\phi_m=z^m e^{-|z|^2/4\ell^2}$. Since $\nabla^2=4\partial_z\partial_{\bar z}$ and $\partial_{\bar z}\phi_m=-z\phi_m/4\ell^2$,
\begin{equation}
\nabla^2\phi_m=-\frac1{\ell^2}\left(m+1-\frac{r^2}{4\ell^2}\right)\phi_m .
\end{equation}
Multiplying by $-\hbar^2/2m^*$ gives $\hbar\Omega(m+1)\phi_m-\tfrac12m^*\Omega^2r^2\phi_m$. The last term cancels the oscillator potential, and $L_z\phi_m=\hbar m\phi_m$, so
\begin{equation}
E_m=\hbar\Omega+m\delta,\qquad \delta=\hbar\left(\Omega-\frac{\omega_c}{2}\right).
\end{equation}
These orbitals, $m=0,1,2,\dots$, form the lowest Landau level of the dot. In the full oscillator, raising the Landau index by one at fixed angular momentum costs $2\hbar\Omega$.

For three electrons the one-body energies add to $3\hbar\Omega+L\delta$, whatever the distribution of $L$ among the orbitals. With $E_C=e^2/(4\pi\epsilon_0\epsilon_r\ell)$, the lowest energy at given $L$ is therefore
\begin{equation}
E(L)=3\hbar\Omega+L\delta+E_C\,\mathcal V(L),
\end{equation}
where $\mathcal V(L)$ is the lowest eigenvalue of $\sum_{i<j}\ell/r_{ij}$. The Zeeman energy is the same for all polarised states and is left out. Pauli exclusion requires $L\ge0+1+2=3$.

\subsection*{(b) States and interaction energies}

A state is a homogeneous antisymmetric polynomial of degree $L$ in $z_1,z_2,z_3$, times $e^{-\sum|z_i|^2/4\ell^2}$. With $\omega=e^{2\pi i/3}$, introduce
\begin{equation}
Z=\frac{z_1+z_2+z_3}{\sqrt3},\quad
u=-\frac{\bar\omega z_1+\omega z_2+z_3}{\sqrt3},\quad
v=-\frac{\omega z_1+\bar\omega z_2+z_3}{\sqrt3}.
\end{equation}
This is a unitary change of variables, so $\sum|z_i|^2=|Z|^2+|u|^2+|v|^2$. The replacement $z_1\to z_2\to z_3\to z_1$ gives $u\to\omega u$, $v\to\bar\omega v$. Exchanging 1 and 2 swaps $u$ and $v$. Both leave $Z$ alone.

The cyclic replacement is an even permutation, so the wave function must not change: $u^pv^q$ is allowed only if $\omega^{p-q}=1$. The exchange must reverse the sign. As these two operations generate all permutations, the relative states are
\begin{equation}
u^pv^q-u^qv^p,\qquad p>q,\quad p+q=L,\quad p-q\ \text{divisible by }3. \label{states}
\end{equation}
There is one state at $L=3$, none at 4, one each at 5, 6, 7 and 8, and two at 9. A factor $Z^c$ raises $L$ by $c$ without changing the repulsion. The interaction spectrum at $L$ is thus the union of the relative spectra at all $L'\le L$.

To evaluate the repulsion, single out the pair 1,2 through
\begin{equation}
a=\frac{z_1+z_2-2z_3}{\sqrt6},\quad b=\frac{z_1-z_2}{\sqrt2},\qquad
u=\frac{a+ib}{\sqrt2},\quad v=\frac{a-ib}{\sqrt2}.
\end{equation}
The norm of $a^{L-k}b^k$ is proportional to $(L-k)!\,k!$ at fixed $L$. In the state $b^k$ the pair separation $r=\sqrt2|b|$ has weight $r^{2k}e^{-r^2/4\ell^2}\,r\,dr$. With $r=2\ell\sqrt t$, the mean of $\ell/r$ is
\begin{equation}
V_k=\frac{\int_0^\infty r^{2k}e^{-r^2/4\ell^2}dr}{\ell^{-1}\int_0^\infty r^{2k+1}e^{-r^2/4\ell^2}dr}
=\frac{4^k\,\Gamma(k+\frac12)}{2\cdot4^k\,k!}=\frac{\Gamma(k+\frac12)}{2\,k!}.
\end{equation}
Thus $V_1=0.44311$, $V_3=0.27695$, $V_5=0.21809$. By antisymmetry all three pairs contribute equally, so a state with pair weights $w_k$ has energy $3\sum_kw_kV_k$.

For $u^L-v^L$ only odd powers of $b$ survive, with coefficients of modulus proportional to $\binom Lk$. Since $\binom Lk^2(L-k)!\,k!=L!\binom Lk$, normalisation gives
\begin{equation}
w_k=\frac{1}{2^{L-1}}\binom Lk\qquad(k\ \text{odd}).
\end{equation}
Hence
\begin{align}
\mathcal V(3)&=3\left(\tfrac34V_1+\tfrac14V_3\right)=1.2047,\\
\mathcal V(6)&=3\left(\tfrac{6}{32}V_1+\tfrac{20}{32}V_3+\tfrac{6}{32}V_5\right)=0.8912 .
\end{align}

At $L=5$ the relative state is $uv(u^3-v^3)$. Up to a constant it equals
\begin{equation}
(a^2+b^2)(3a^2b-b^3)=3a^4b+2a^2b^3-b^5 .
\end{equation}
Its squared norms are $9\cdot4!=216$, $4\cdot2!\,3!=48$ and $5!=120$, out of 384. So $\mathcal V(5)=3(0.5625V_1+0.125V_3+0.3125V_5)=1.0561$. At $L=4$ only $Z(u^3-v^3)$ exists, and $\mathcal V(4)=\mathcal V(3)$.

At $L=9$ the states $(p,q)=(9,0)$ and $(6,3)$ mix. The second is proportional to
\begin{equation}
(a^2+b^2)^3(3a^2b-b^3)=3a^8b+8a^6b^3+6a^4b^5-b^9 ,
\end{equation}
while the first is proportional to $9a^8b-84a^6b^3+126a^4b^5-36a^2b^7+b^9$. Weighting the coefficients with $(9-k)!\,k!$ and normalising gives the matrix elements
\begin{align}
h_{11}&=\tfrac{3}{256}(9V_1+84V_3+126V_5+36V_7+V_9),\nonumber\\
h_{22}&=\tfrac{3}{256}(84V_1+64V_3+24V_5+84V_9),\\
h_{12}&=\tfrac{3\sqrt{21}}{128}(3V_1-8V_3+6V_5-V_9).\nonumber
\end{align}
The lower eigenvalue,
\begin{equation}
\mathcal V(9)=\frac{h_{11}+h_{22}}2-\sqrt{\left(\frac{h_{11}-h_{22}}2\right)^2+h_{12}^2}=0.7165,
\end{equation}
belongs to a state with weight 0.967 on $u^9-v^9$. Because $h_{12}>0$, the two amplitudes have opposite signs. Undoing the normalisation $\sqrt{p!\,q!}$, the state is
\begin{equation}
u^9-v^9+c\,(u^6v^3-u^3v^6),\quad
c=-\sqrt{\frac{0.0328}{0.9672}}\sqrt{\frac{9!}{6!\,3!}}\simeq-1.69. \label{nine}
\end{equation}

The lowest values at $L=7$ and 8 are 0.8912 and 0.8554. The first is a centre-of-mass copy of $L=6$, because the relative state at $L=7$ lies higher, at 0.9485. An independent diagonalisation in Slater determinants of the $\phi_m$, with Coulomb elements from the Fourier integral of $1/r$, gave the same full spectra for every $L$ from 3 to 18 within $10^{-8}E_C$.

\subsection*{(c) The triangle}

Place the electrons at $z_j=R\,\omega^j$. Multiplying every coordinate by $\omega$ rotates the triangle by $120^\circ$ and multiplies $\Psi$ by $\omega^L$. The same move is a cyclic relabelling, which leaves $\Psi$ unchanged. Therefore
\begin{equation}
(\omega^L-1)\,\Psi(\text{triangle})=0 ,
\end{equation}
and the amplitude vanishes unless $L$ is a multiple of 3. In relative coordinates this triangle has $v=0$, and its mirror image has $u=0$. Of the states (\ref{states}) only $u^L-v^L$ survives there. The word ``centred'' matters: $Z(u^3-v^3)$ at $L=4$ does reach triangles displaced from the origin.

The triangle is favoured energetically for a reason special to one Landau level. Let $\rho^2=|u|^2+|v|^2$. A relative state is homogeneous, so its density is $\rho^{2L}e^{-\rho^2/2\ell^2}$ times a function of shape and orientation. At given relative $L$ the size distribution is fixed, and the repulsion can be lowered only through the shape. Now
\begin{equation}
\sum_{i<j}r_{ij}^2=3\sum_i|z_i|^2-\Big|\sum_iz_i\Big|^2=3\rho^2 ,
\end{equation}
and $x^{-1/2}$ is convex, so
\begin{equation}
\sum_{i<j}\frac1{r_{ij}}\ \ge\ 3\left(\frac13\sum_{i<j}r_{ij}^2\right)^{-1/2}=\frac3\rho ,
\end{equation}
with equality only for equal sides, each of length $\rho$.

At $L=3$ and 6 there is only one relative state, and its density is largest at this favourable shape. With $x=|u|^2/\rho^2$ and $L>2$,
\begin{equation}
|u^L-v^L|\le\rho^L\left[x^{L/2}+(1-x)^{L/2}\right]\le\rho^L[x+(1-x)]=\rho^L ,
\end{equation}
and equality requires $x=0$ or 1, the triangle. Maximising $\rho^{2L}e^{-\rho^2/2\ell^2}$ gives $2L/\rho=\rho/\ell^2$, so the density peaks at side
\begin{equation}
s=\rho=\sqrt{2L}\,\ell . \label{side}
\end{equation}
For $L=9$ set $\tau=-c/3\simeq0.56$. Then (\ref{nine}) equals
\begin{equation}
(1-\tau)(u^9-v^9)+\tau(u^3-v^3)^3 .
\end{equation}
Both weights are positive, both terms are bounded by $\rho^9$ times their weight, and at $v=0$ they add in phase to $u^9$. The peak is again the triangle (\ref{side}).

At $L=5$ the density vanishes at the triangle. With $y=|u||v|/\rho^2\le\frac12$,
\begin{equation}
|uv(u^3-v^3)|\le|u||v|\left(|u|^3+|v|^3\right)=\rho^5\,y(1-y)\sqrt{1+2y} .
\end{equation}
The right side increases up to $y=\frac12$, so the maximum has $|u|=|v|$ and $u^3=-v^3$. One solution is $v=-u$, that is $a=0$: electron 3 sits midway between 1 and 2. The others are relabellings. The three electrons lie in a line, with separations $2.236\,\ell$, $2.236\,\ell$ and $4.472\,\ell$.

\subsection*{(d) Which states win}

Symmetry says which $L$ admit the triangle; the eigenvalues must decide the ground state. Compare $\mathcal V(L)$ with the straight chord joining the neighbouring multiples of 3:

\begin{center}
\begin{tabular}{ccc}
$L$ & $\mathcal V(L)$ & height above chord\\
3 & 1.2047 & 0\\
4 & 1.2047 & 0.1045\\
5 & 1.0561 & 0.0604\\
6 & 0.8912 & 0\\
7 & 0.8912 & 0.0582\\
8 & 0.8554 & 0.0806\\
9 & 0.7165 & 0
\end{tabular}
\end{center}

Adding $L\delta$ tilts all points and chords together. A point above a chord has an energy above a weighted mean of the two end energies, hence above the lower of them, and cannot be the ground state for any $\delta$. This holds for every $L$ between multiples of 3 up to 18, the range computed.

Neighbouring multiples exchange places when
\begin{equation}
\frac{\delta}{E_C}=\frac{\mathcal V(L)-\mathcal V(L+3)}3=0.1045,\ 0.0582,\ 0.0325
\end{equation}
for $3\to6$, $6\to9$ and $9\to12$. These thresholds decrease with $L$, so no multiple is skipped. Moreover $\delta=\hbar\omega_0^2/(\Omega+\omega_c/2)$ falls with $B$, while $E_C\propto\sqrt\Omega$ grows. Within the one-level model, a dot whose low-field ratio $\delta/E_C$ exceeds 0.1045 therefore passes through $L=3,6,9$ in order as the field rises.

A classical triangle of side (\ref{side}) has $\mathcal V\simeq3/\sqrt{2L}$. This gives 1.225, 0.866 and 0.707 at $L=3,6,9$, within 3\% of the quantum values. Treating $L$ as continuous and minimising $L\delta+3E_C/\sqrt{2L}$ yields
\begin{equation}
L^{3/2}\simeq\frac{3E_C}{2\sqrt2\,\delta},
\end{equation}
a classical estimate of how $L$ grows when $\delta\ll E_C$. For a triangle, antisymmetry then restricts $L$ to multiples of 3. As $B\to0$, $\delta$ approaches $\hbar\omega_0$, the Landau levels are no longer separated from the ladder in $m$, and the restriction to one level loses its basis. With higher Landau levels included, the polarised ground state of the dot in part (e) has $L=0$ at fields of 0.5 T and below.

\subsection*{(e) The InGaAs dot}

At 4.5 T, $\hbar\omega_c=12.706$ meV, so
\begin{equation}
\hbar\Omega=\sqrt{3^2+6.353^2}=7.026\ \text{meV},\qquad \delta=7.026-6.353=0.673\ \text{meV}.
\end{equation}
The length is $\ell=11.50$ nm and $E_C=9.008$ meV. The ratio $\delta/E_C=0.075$ lies between 0.0582 and 0.1045, which selects $L=6$, with
\begin{equation}
E(6)=3(7.026)+6(0.673)+9.008(0.8912)\simeq33.14\ \text{meV}.
\end{equation}
The one-electron density is circularly symmetric and shows no triangle, but in the one-level model the joint density of the three positions peaks at a triangle of side $\sqrt{12}\times11.50=39.8$ nm. With all other parameters held fixed, the same model gives:

\begin{center}
\begin{tabular}{cccc}
$B$ (T) & $L$ & side (nm) & gap (meV)\\
3.0 & 3 & 32.8 & 0.44\\
4.5 & 6 & 39.8 & 0.44\\
6.5 & 9 & 41.6 & 0.41
\end{tabular}
\end{center}

The transitions $3\to6$, $6\to9$ and $9\to12$ fall at 3.45, 5.42 and 8.21 T. The gap is the distance to the nearest polarised level. In this one-level model it leads to the next multiple of 3 at all three fields and corresponds to about 5 K. Landau-level mixing, discussed below, changes the gaps to about 0.72, 0.52 and 0.28 meV (8, 6 and 3 K) with three Landau quanta, values that move by up to 0.01 meV (to 0.73, 0.51 and 0.28 meV) in a converged basis, and at 4.5 and 6.5 T the nearest polarised level is then the previous multiple of 3. At 3 T a spin flip, which costs 0.70 meV, lies slightly lower still. A clean ground state needs temperatures well below these values. In the ideal circular dot the gap closes at each transition. Mixing also enlarges the triangle: the density then peaks at sides of about 37, 41.7 and 42.5 nm, so the one-level side is 12\% too small at 3 T but only 2\% too small at 6.5 T.

The parameters are those of a gated dot in an InGaAs well lattice-matched to InP, and real dots break several assumptions. Landau-level mixing shifts the transitions noticeably, since $E_C/2\hbar\Omega=0.64$ at 4.5 T is not small. Allowing up to three Landau quanta in total moves the first two transitions to 3.78 and 5.74 T; stopping at two quanta, or going on to seven, changes these by about 0.01 T. The ground states at the three fields remain $L=3,6,9$. Separately, within the lowest level, a 10 nm well and a metal gate 80 nm away give 3.54 and 5.54 T. The mass matters as much as mixing: confinement in a narrow well makes the electron heavier, and an illustrative $m^*=0.046\,m_e$ moves the ideal one-level transitions from 3.45 and 5.42 T to 3.69 and 5.83 T.

Full polarisation is a condition, not a consequence of the triangle. Spin-$\frac12$ states have $p-q$ not divisible by 3 and obey another rule. With mixing up to two quanta and no Zeeman energy, such a state would lie 0.02 meV below the polarised one at both 4.5 and 6.5 T. The available Zeeman cost $|g|\mu_BB$ is 1.0 and 1.5 meV, so polarisation is safe there. Near the transitions at 3.78 and 5.74 T the spin-$\frac12$ state gains more, about 0.17 and 0.14 meV, but the Zeeman cost of 0.9 and 1.3 meV still exceeds this. In a host with very small $|g|$ the sequence could be interrupted, first of all near the transitions.

The dot may also be slightly elliptical. With $\omega_{x,y}^2=\omega_0^2(1\pm0.05)$, the perturbation $\frac{0.05}{2}m^*\omega_0^2\sum_i(x_i^2-y_i^2)$ couples $L$ to $L\pm2$. Since $\langle\sum r_i^2\rangle=2\ell^2(L+3)$, a crude scale for it at $L=6$ is
\begin{equation}
\frac{0.05}{2}\,m^*\omega_0^2\Big\langle\sum_i r_i^2\Big\rangle
=\frac{0.05\,(\hbar\omega_0)^2(L+3)}{2\hbar\Omega}=0.29\ \text{meV}.
\end{equation}
This overstates the effect. The first-order energy shift vanishes, because the perturbation changes $L$, and the nearby $L=9$ level is not coupled to $L=6$. Within the lowest Landau level, use $\sum_iz_i^2=Z^2+2uv$. Multiplying the normalised state $u^6-v^6$ by $2uv$ gives the relative state at $L=8$ with norm $2\sqrt7\,(2\ell^2)$. As $x^2-y^2=(z^2+\bar z^2)/2$, the coupling is $0.05\,(\hbar\omega_0)^2\,2\sqrt7/(4\hbar\Omega)=0.085$ meV. The energy difference is $2\delta+E_C[\mathcal V(8)-\mathcal V(6)]=1.02$ meV. The admixture is therefore below 1\% and the level moves down by about 0.007 meV; the $Z^2$ term adds less. So for $L=6$ at 4.5 T, $L$ remains a good, though approximate, label. The $L=3$ state is mixed more strongly, because the $L=5$ level it couples to lies closer: at the one-level transition at 3.45 T the coupling is 0.079 meV and the energy difference 0.49 meV, an admixture of about 3\%. For a rough Rashba constant $\alpha=5$ meV nm, the simple scale $(\alpha/\ell)^2/\hbar\omega_c$ is 0.015 meV. A second-order sum over three electrons, with their repulsion neglected, gives a larger lowering of about 0.08 meV for the spin direction favoured by a negative $g$ factor. At 4.5 T nearly all of it is common to the competing $L$. Near 3.8 T the sum without repulsion is unreliable, because the Zeeman cost almost equals $\delta$. With the repulsion included in the energy denominators, the lowering is about 0.07 meV and differs by less than 0.01 meV between $L=3$ and $L=6$, so it hardly moves the transition. The numerical output, where $\mathcal V(L)$ is labelled \texttt{v(L)}, lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
m*/m_e 0.041, eps_r 13.9, |g| 4.0, hw0 3.0 meV
L, v(L) in E_C, number of relative states, height above chord in E_C:
   3  1.20471  1  0.00000
   4  1.20471  0  0.10450
   5  1.05607  1  0.06037
   6  0.89120  1  0.00000
   7  0.89120  1  0.05823
   8  0.85538  1  0.08063
   9  0.71653  2  0.00000
  10  0.71653  1  0.03246
  11  0.69001  2  0.03840
  12  0.61914  2  0.00000
relative-state energy (E_C) at L=5, 7, 8: 1.05607 0.94851 0.85538
pair energies V1 V3 V5 (E_C): 0.44311 0.27695 0.21809
pair weights k=1,3,5 in L=3, 5, 6 states:
  L=3: 0.7500 0.2500 0.0000
  L=5: 0.5625 0.1250 0.3125
  L=6: 0.1875 0.6250 0.1875
L=9: admixture c -1.687, weight of u^9-v^9 0.9672
sides at density peak (units of ell):
  L=3: 2.449 2.449 2.449
  L=5: 2.236 2.236 4.472
  L=6: 3.464 3.464 3.464
  L=9: 4.243 4.243 4.243
critical delta/E_C for 3-6, 6-9, 9-12: 0.10450 0.05823 0.03246
crossing fields 3-6, 6-9, 9-12 (T): 3.45 5.42 8.21
B=3.0 T: hwc 8.471, hOmega 5.190, delta 0.955 meV
  ell 13.38 nm, E_C 7.742 meV, E_C/(2 hOmega) 0.746
  ground L=3, E=27.762 meV, triangle side 32.8 nm
  gap 0.437 meV = 5.07 K, to L=6
  with level mixing: ground L=3, shift of L=3 -0.495 meV
  Zeeman needed 0.000, available 0.695 meV
B=4.5 T: hwc 12.706, hOmega 7.026, delta 0.673 meV
  ell 11.50 nm, E_C 9.008 meV, E_C/(2 hOmega) 0.641
  ground L=6, E=33.141 meV, triangle side 39.8 nm
  gap 0.445 meV = 5.16 K, to L=9
  with level mixing: ground L=6, shift of L=6 -0.215 meV
  Zeeman needed 0.019, available 1.042 meV
B=6.5 T: hwc 18.353, hOmega 9.655, delta 0.478 meV
  ell 9.81 nm, E_C 10.559 meV, E_C/(2 hOmega) 0.547
  ground L=9, E=40.831 meV, triangle side 41.6 nm
  gap 0.405 meV = 4.71 K, to L=12
  with level mixing: ground L=9, shift of L=9 -0.085 meV
  Zeeman needed 0.023, available 1.505 meV
crossings 3-6, 6-9 with mixing, up to 2 quanta (T): 3.77 5.73
crossings 3-6, 6-9 with mixing, up to 3 quanta (T): 3.78 5.74
crossings 3-6, 6-9, well 10.0 nm, gate at 80.0 nm (T): 3.54 5.54
4.5 T, L=6: scale of 5% ellipticity in w0^2 0.288 meV
4.5 T: Rashba 5.0 meV nm, coupling 0.435 meV, shift scale 0.0149 meV
well subband spacing 275 meV
\end{verbatim}
